**Recovering the deformation potentials a, b and d from stress slopes**

The program recovers the gap potential $a=-(dE_g/dP)/[3(S_{11}+2S_{12})]$ and the valence potentials $b=(ds/dX)/[2(S_{11}-S_{12})]$ for [001] and $d=\sqrt3\,(ds/dX)/S_{44}$ for [111]. Here $P$ is pressure, $X$ is uniaxial stress positive in tension, $S_{ij}$ are compliances, and $s$ is the energy of the $m=\pm1/2$ valence pair minus that of the $m=\pm3/2$ pair. It asserts that these formulas return the potentials put into a numerically diagonalized six-state Hamiltonian, for three parameter sets with different signs of $b$ and $d$. It also asserts the elastic relations, the orbital weights that fix the signs, the mean gap slope, the second-order terms and the closed-form inversion at finite stress. For rough typical GaAs inputs the output gives $a=-8.32$ eV, $b=-1.79$ eV and $d=-4.60$ eV. A straight-line reading at 0.5 GPa of compression overestimates $|b|$ by 3.9% and $|d|$ by 3.2%, relative to their small-stress values. The remaining lines estimate effects of pressure stiffening, axis error, elastic constants, exciton binding, temperature and valley crossing.

## Numerical verification

```python
"""Recovery of deformation potentials of a cubic semiconductor from stress data.
Result under test, with tension X > 0 and pressure P > 0:
  a = -(dEg/dP) / (3 (S11 + 2 S12))
  b = (ds/dX) / (2 (S11 - S12)) for stress along [001]
  d = sqrt(3) (ds/dX) / S44     for stress along [111]
s = E(m=+-1/2) - E(m=+-3/2), electron energy, m along the stress axis.
At finite stress, half the linear splitting is Q = s (D + s)/(2 D + 3 s),
where D is the spin-orbit splitting. S are compliances, C are stiffnesses.
Energies are in eV and stresses in GPa unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize

# Rough typical GaAs inputs.
C11, C12, C44 = 119.0, 54.0, 59.0
SPIN_ORBIT = 0.34
GAP_SLOPE = 0.110
SPLIT_001 = 0.055       # per GPa of compression, m=+-1/2 uppermost
SPLIT_111 = 0.045

stiffness = np.diag([C11 - C12] * 3 + [C44] * 3)
stiffness[:3, :3] += C12
compliance = np.linalg.inv(stiffness)
S11, S12, S44 = compliance[0, 0], compliance[0, 1], compliance[3, 3]
bulk = (C11 + 2 * C12) / 3
AXIS_001 = np.array([0.0, 0.0, 1.0])
AXIS_111 = np.ones(3) / np.sqrt(3)


def strain_from_stress(stress):
    """Solve the elastic equations; return the tensor strain."""
    voigt = np.array([stress[0, 0], stress[1, 1], stress[2, 2],
                      stress[1, 2], stress[0, 2], stress[0, 1]])
    e = np.linalg.solve(stiffness, voigt)
    return np.array([[e[0], e[5] / 2, e[4] / 2],
                     [e[5] / 2, e[1], e[3] / 2],
                     [e[4] / 2, e[3] / 2, e[2]]])


# Orbital angular momentum in the Cartesian p basis, and Pauli matrices.
L = np.zeros((3, 3, 3), complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[i, j, k], L[i, k, j] = -1j, 1j
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_SQUARED = sum(m @ m for m in L)
L_DOT_SIGMA = sum(np.kron(L[i], PAULI[i]) for i in range(3))


def valence_states(strain, b, d):
    """Diagonalize the six valence states, without the hydrostatic shift."""
    orbital = np.zeros((3, 3), complex)
    for i in range(3):
        orbital += -3 * b * (L[i] @ L[i] - L_SQUARED / 3) * strain[i, i]
        for j in range(i + 1, 3):
            anti = L[i] @ L[j] + L[j] @ L[i]
            orbital += -np.sqrt(3) * d * anti * strain[i, j]
    h = np.kron(orbital, np.eye(2))
    h += SPIN_ORBIT / 3 * (L_DOT_SIGMA - np.eye(6))
    return np.linalg.eigh(h)


def uniaxial(x, axis, a, b, d):
    """Return splitting s, mean gap shift, both gap shifts, axis weights."""
    strain = strain_from_stress(x * np.outer(axis, axis))
    energy, vectors = valence_states(strain, b, d)
    amplitudes = np.einsum('i,isn->sn', axis, vectors.reshape(3, 2, 6))
    weight = np.sum(abs(amplitudes)**2, axis=0)
    pairs = [(weight[2:4].mean(), energy[2:4].mean()),
             (weight[4:6].mean(), energy[4:6].mean())]
    (w_three, e_three), (w_half, e_half) = sorted(pairs)
    shift = a * np.trace(strain)
    return (e_half - e_three, shift - (e_half + e_three) / 2,
            shift - e_half, shift - e_three, w_half, w_three)


def hydrostatic_gap(p, a, b, d):
    strain = strain_from_stress(-p * np.eye(3))
    return a * np.trace(strain) - valence_states(strain, b, d)[0][-1]


def recover(gap_slope, slope_001, slope_111):
    return (-gap_slope / (3 * (S11 + 2 * S12)),
            slope_001 / (2 * (S11 - S12)), np.sqrt(3) * slope_111 / S44)


def linear_half_splitting(s):
    return s * (SPIN_ORBIT + s) / (2 * SPIN_ORBIT + 3 * s)


def close(x, y, rel=1e-6, absolute=0.0):
    return np.isclose(x, y, rtol=rel, atol=absolute)


# Elastic relations against the numerical inverse of the stiffness matrix.
assert close(S11 - S12, 1 / (C11 - C12))
assert close(3 * (S11 + 2 * S12), 1 / bulk)
assert close(S44, 1 / C44)
assert close(strain_from_stress(np.outer(AXIS_111, AXIS_111))[0, 1], S44 / 6)

# Recovery from finite-difference slopes of the diagonalized model.
step = 1e-3
for trial in [(-7.3, -1.2, -3.9), (-9.1, 1.4, -5.2), (-6.0, -2.1, 3.3)]:
    gap_slope = (hydrostatic_gap(step, *trial)
                 - hydrostatic_gap(-step, *trial)) / (2 * step)
    slopes = []
    for axis in (AXIS_001, AXIS_111):
        plus, minus = (uniaxial(x, axis, *trial) for x in (step, -step))
        slopes.append((plus[0] - minus[0]) / (2 * step))
        mean_slope = (plus[1] - minus[1]) / (2 * step)
        assert close(mean_slope, -gap_slope / 3)
        assert close(plus[4], 2 / 3, 1e-3) and abs(plus[5]) < 1e-9
    assert np.allclose(recover(gap_slope, *slopes), trial, rtol=1e-6)
    # Under compression the polarization of the top pair gives the sign.
    for axis, potential in ((AXIS_001, trial[1]), (AXIS_111, trial[2])):
        assert (uniaxial(-0.1, axis, *trial)[0] > 0) == (potential < 0)

a, b, d = recover(GAP_SLOPE, -SPLIT_001, -SPLIT_111)

# Second-order terms and exact inversion, in compression and tension.
for axis, half_slope in ((AXIS_001, b * (S11 - S12)),
                         (AXIS_111, d * S44 / (2 * np.sqrt(3)))):
    x = 0.02
    plus, minus = uniaxial(x, axis, a, b, d), uniaxial(-x, axis, a, b, d)
    second = (half_slope * x)**2 / SPIN_ORBIT
    assert close((plus[0] + minus[0]) / 2, 2 * second, 1e-3)
    assert close((plus[1] + minus[1]) / 2, -second, 1e-3)
    for x in (-3.0, -0.5, -0.1, 0.1, 0.5, 3.0):
        s = uniaxial(x, axis, a, b, d)[0]
        assert close(linear_half_splitting(s), half_slope * x, 1e-9)


def exciton_binding(inverse_mass_z, inverse_mass_xy, permittivity):
    """Variational binding energy of an anisotropic exciton, in eV."""
    def energy(log_radii):
        r_xy, r_z = np.exp(log_radii)
        kinetic = inverse_mass_xy / (3 * r_xy**2) + inverse_mass_z / (6 * r_z**2)
        attraction = quad(lambda u: 1 / np.sqrt(
            r_xy**2 * (1 - u * u) + r_z**2 * u * u), 0, 1)[0]
        return kinetic - attraction / permittivity
    start = np.log(permittivity * inverse_mass_xy) * np.ones(2)
    result = minimize(energy, start, method='Nelder-Mead',
                      options={'xatol': 1e-8, 'fatol': 1e-14})
    hartree = constants.physical_constants['Hartree energy in eV'][0]
    return -result.fun * hartree


rydberg = constants.physical_constants['Rydberg constant times hc in eV'][0]
assert close(exciton_binding(20, 20, 13), rydberg / (20 * 13**2), 1e-6)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Rough typical GaAs inputs")
for name, value in (("C11", C11), ("C12", C12), ("C44", C44)):
    show(name, value, "GPa", 0)
show("spin-orbit splitting", SPIN_ORBIT, "eV", 2)
show("hydrostatic gap slope dEg/dP", 1e3 * GAP_SLOPE, "meV/GPa", 0)
show("[001] splitting per compression", 1e3 * SPLIT_001, "meV/GPa", 0)
show("[111] splitting per compression", 1e3 * SPLIT_111, "meV/GPa", 0)
print("Recovered quantities")
show("bulk modulus", bulk, "GPa", 2)
show("S11", 1e3 * S11, "1/TPa")
show("S12", 1e3 * S12, "1/TPa")
show("S44", 1e3 * S44, "1/TPa")
show("gap potential a", a, "eV")
show("valence potential b", b, "eV")
show("valence potential d", d, "eV")
show("mean gap slope per uniaxial compression",
     -1e3 * a * (S11 + 2 * S12), "meV/GPa", 2)

for name, axis, potential, factor in (
        ("[001]", AXIS_001, b, 2 * (S11 - S12)),
        ("[111]", AXIS_111, d, S44 / np.sqrt(3))):
    for pressure in (0.1, 0.5):
        state = uniaxial(-pressure, axis, a, b, d)
        chord = -state[0] / (factor * pressure)
        exact = -2 * linear_half_splitting(state[0]) / (factor * pressure)
        assert close(exact, potential, 1e-9)
        tag = f"{name} {pressure:.1f} GPa"
        show(tag + " splitting", 1e3 * state[0], "meV")
        show(tag + " straight-line potential", chord, "eV")
        show(tag + " exact-inversion potential", exact, "eV")
        show(tag + " straight-line excess", 100 * (chord / potential - 1), "%", 2)
        if pressure == 0.1:
            show(tag + " gap shift, m=1/2", 1e3 * state[2], "meV")
            show(tag + " gap shift, m=3/2", 1e3 * state[3], "meV")

print("Sizes of neglected effects, rough inputs")
bulk_derivative = 4.0
ratio = bulk / bulk_derivative * np.log(1 + bulk_derivative / bulk)
show("pressure derivative of bulk modulus", bulk_derivative, "(no unit)", 1)
show("change of mean gap slope over 0-1 GPa", 100 * (ratio - 1), "%", 2)
tilt = np.radians(3)
toward_110 = np.array([1, 1, 0]) / np.sqrt(2)
toward_001 = np.array([-1, -1, 2]) / np.sqrt(6)
for name, axis, side, slope in (("b", AXIS_001, toward_110, SPLIT_001),
                                ("d", AXIS_111, toward_001, SPLIT_111)):
    tilted = np.cos(tilt) * axis + np.sin(tilt) * side
    measured = (uniaxial(-step, tilted, a, b, d)[0]
                - uniaxial(step, tilted, a, b, d)[0]) / (2 * step)
    show(f"change of {name} for 3 degree axis error",
         100 * (measured / slope - 1), "%", 3)
show("change of a if C12 is 1 GPa larger", 100 * 2 / (C11 + 2 * C12), "%", 2)
show("change of |b| if C12 is 1 GPa larger", -100 / (C11 - C12), "%", 2)
electron_mass, gamma1, gamma2, permittivity = 0.067, 7.0, 2.0, 13.0
print(f"exciton inputs: me={electron_mass} m0, gamma1={gamma1}, "
      f"gamma2={gamma2}, permittivity={permittivity}")
base = 1 / electron_mass + gamma1
binding_three = exciton_binding(base - 2 * gamma2, base + gamma2, permittivity)
binding_half = exciton_binding(base + 2 * gamma2, base - gamma2, permittivity)
show("[001] exciton binding, m=3/2", 1e3 * binding_three, "meV")
show("[001] exciton binding, m=1/2", 1e3 * binding_half, "meV")
thermal = constants.k * 77 / constants.e
show("thermal energy at 77 K", 1e3 * thermal, "meV", 2)
show("[001] stress where linear splitting equals it", thermal / SPLIT_001, "GPa")
valley_gap, x_slope = 0.48, -0.014
show("X minus Gamma valley energy", valley_gap, "eV", 2)
show("X-valley gap slope", 1e3 * x_slope, "meV/GPa", 0)
show("Gamma-X crossing pressure", valley_gap / (GAP_SLOPE - x_slope), "GPa", 1)
print("success")
```

Running it gives:

```
Rough typical GaAs inputs
C11: 119 GPa
C12: 54 GPa
C44: 59 GPa
spin-orbit splitting: 0.34 eV
hydrostatic gap slope dEg/dP: 110 meV/GPa
[001] splitting per compression: 55 meV/GPa
[111] splitting per compression: 45 meV/GPa
Recovered quantities
bulk modulus: 75.67 GPa
S11: 11.725 1/TPa
S12: -3.660 1/TPa
S44: 16.949 1/TPa
gap potential a: -8.323 eV
valence potential b: -1.788 eV
valence potential d: -4.599 eV
mean gap slope per uniaxial compression: 36.67 meV/GPa
[001] 0.1 GPa splitting: 5.544 meV
[001] 0.1 GPa straight-line potential: -1.802 eV
[001] 0.1 GPa exact-inversion potential: -1.787 eV
[001] 0.1 GPa straight-line excess: 0.80 %
[001] 0.1 GPa gap shift, m=1/2: 0.873 meV
[001] 0.1 GPa gap shift, m=3/2: 6.417 meV
[001] 0.5 GPa splitting: 28.566 meV
[001] 0.5 GPa straight-line potential: -1.857 eV
[001] 0.5 GPa exact-inversion potential: -1.787 eV
[001] 0.5 GPa straight-line excess: 3.88 %
[111] 0.1 GPa splitting: 4.530 meV
[111] 0.1 GPa straight-line potential: -4.629 eV
[111] 0.1 GPa exact-inversion potential: -4.599 eV
[111] 0.1 GPa straight-line excess: 0.66 %
[111] 0.1 GPa gap shift, m=1/2: 1.387 meV
[111] 0.1 GPa gap shift, m=3/2: 5.917 meV
[111] 0.5 GPa splitting: 23.219 meV
[111] 0.5 GPa straight-line potential: -4.746 eV
[111] 0.5 GPa exact-inversion potential: -4.599 eV
[111] 0.5 GPa straight-line excess: 3.20 %
Sizes of neglected effects, rough inputs
pressure derivative of bulk modulus: 4.0 (no unit)
change of mean gap slope over 0-1 GPa: -2.55 %
change of b for 3 degree axis error: -0.136 %
change of d for 3 degree axis error: 0.140 %
change of a if C12 is 1 GPa larger: 0.88 %
change of |b| if C12 is 1 GPa larger: -1.54 %
exciton inputs: me=0.067 m0, gamma1=7.0, gamma2=2.0, permittivity=13.0
[001] exciton binding, m=3/2: 3.695 meV
[001] exciton binding, m=1/2: 3.693 meV
thermal energy at 77 K: 6.64 meV
[001] stress where linear splitting equals it: 0.121 GPa
X minus Gamma valley energy: 0.48 eV
X-valley gap slope: -14 meV/GPa
Gamma-X crossing pressure: 3.9 GPa
success
```
